# Thermoelectric ZT, the Chasmar–Stratton Quality Factor and the Optimal Fermi Level: verification in Python

```python
"""Thermoelectric figure of merit ZT of one parabolic band.

Result under test:
  ZT = a^2 sig / (kap + Gamma(s+1)/beta),  beta = k^2 T Nc mu_c / kappa_L (e = 1)
  sig = s F_(s-1),  a = (s+1) F_s / sig - eta,
  kap = (s+2) F_(s+1) - (s+1)^2 F_s^2 / sig,
and the eta that maximizes ZT falls steadily as beta rises; for s = 1 it
passes below the band edge at a definite beta.
Symbols: eta = Fermi level above the band edge / kT; F_j = Fermi integral
without a gamma factor; tau = tau0 (E/kT)^r; s = r + 3/2; Nc = effective
density of states; mu_c = nondegenerate mobility; kappa_L = lattice heat
conductivity. Atomic units with k = 1 (theta = kT) in the k-space integrals.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, lambertw, zeta

NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
GRID = np.linspace(-16.0, 12.0, 561)


def fermi(j, eta):
    """Fermi integral by quadrature in t, where x = t^2."""
    eta = np.asarray(eta, float)[..., None]
    top = np.sqrt(np.maximum(eta, 0.0) + 50.0)
    t = 0.5 * top * (NODES + 1.0)
    values = 2.0 * t ** (2 * j + 1) / (1.0 + np.exp(t * t - eta))
    return np.sum(0.5 * top * WEIGHTS * values, axis=-1)


def reduced(eta, s):
    """Reduced conductivity, thermopower and electronic heat conductivity."""
    sig = s * fermi(s - 1, eta)
    first = (s + 1) * fermi(s, eta)
    return sig, first / sig - eta, (s + 2) * fermi(s + 1, eta) - first**2 / sig


def zt_formula(eta, beta, s):
    sig, a, kap = reduced(eta, s)
    return a**2 * sig / (kap + gamma(s + 1) / beta)


def optimum(function, grid=GRID):
    """Global maximum by scan and refinement; the peak must be single."""
    v = function(grid)
    peaks = np.sum((v[1:-1] > v[:-2]) & (v[1:-1] > v[2:]))
    assert peaks == 1
    i = int(np.argmax(v))
    found = minimize_scalar(lambda e: -float(function(e)), method="bounded",
                            bounds=(grid[i - 1], grid[i + 1]),
                            options={"xatol": 1e-9})
    return float(found.x), -float(found.fun)


def best(beta, s=1):
    return optimum(lambda e: zt_formula(e, beta, s))


def k_space(mass, theta, eta, r, tau0):
    """Density, conductivity, thermopower, kappa_e from sums over k."""
    kmax = np.sqrt(2 * mass * theta * (60 + max(eta, 0.0)))
    k = 0.5 * kmax * (NODES + 1)[:, None]
    c, wc = np.polynomial.legendre.leggauss(8)
    weight = (0.5 * kmax * WEIGHTS[:, None] * wc * 2 * 2 * np.pi * k**2
              / (2 * np.pi) ** 3)
    energy = k**2 / (2 * mass)
    f = 1 / (1 + np.exp(energy / theta - eta))
    kernel = (weight * (k * c / mass) ** 2 * tau0 * (energy / theta) ** r
              * f * (1 - f) / theta)
    l0, l1, l2 = [np.sum(kernel * (energy - eta * theta) ** n)
                  for n in range(3)]
    return np.sum(weight * f), l0, -l1 / (theta * l0), (l2 - l1**2 / l0) / theta


# ZT from k-space transport against the Fermi-integral formula
worst = 0.0
for r, mass, theta, eta in [(-0.5, 0.3, 0.002, -0.7), (-0.5, 1.4, 0.001, 2.0),
                            (0.5, 0.8, 0.003, 0.5), (1.5, 0.5, 0.0015, -2.0)]:
    tau0, lattice = 500.0, 2e-5
    n_dilute, sigma_dilute = k_space(mass, theta, -20.0, r, tau0)[:2]
    mobility = sigma_dilute / n_dilute
    nc = 2 * (mass * theta / (2 * np.pi)) ** 1.5
    beta = nc * mobility * theta / lattice
    _, sigma, seebeck, kappa_e = k_space(mass, theta, eta, r, tau0)
    direct = seebeck**2 * sigma * theta / (kappa_e + lattice)
    worst = max(worst, abs(zt_formula(eta, beta, r + 1.5) / direct - 1))
assert worst < 1e-6

# Slope of the electronic heat conductivity: finite difference against the
# positive integral s * int x^(s-1) (x - mean)^2 (-df/dx) dx
slope_error = 0.0
for s in (1, 2, 3):
    assert np.all(np.diff(reduced(GRID, s)[2]) > 0)
    for eta in (-3.0, 0.0, 4.0):
        h = 1e-3
        slope = (reduced(eta + h, s)[2] - reduced(eta - h, s)[2]) / (2 * h)
        mean = reduced(eta, s)[1] + eta
        integral = quad(lambda x: s * x ** (s - 1) * (x - mean) ** 2
                        / (4 * np.cosh((x - eta) / 2) ** 2),
                        0, max(eta, 0) + 60, limit=200)[0]
        slope_error = max(slope_error, abs(slope / integral - 1))
assert slope_error < 1e-5

# The maximizing Fermi level falls with beta for three scattering laws
betas = [0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 10.0, 100.0]
for s in (1, 2, 3):
    levels = [best(b, s)[0] for b in betas]
    assert np.all(np.diff(levels) < 0)
    assert levels[-1] < 0

# Low-quality limit for s = 1 is the maximum of the power factor
eta_power = optimum(lambda e: reduced(e, 1)[1] ** 2 * reduced(e, 1)[0])[0]
assert eta_power > 0 and abs(best(1e-5)[0] - eta_power) < 1e-3

# Closed form of the band-edge crossing against direct maximization
ln2 = np.log(2)
a0 = np.pi**2 / (6 * ln2)
inverse = ((a0**2 / 2 - np.pi**2 / 6) / (2 / a0 - 1 / (2 * ln2))
           - 4.5 * zeta(3) + a0**2 * ln2)
beta_cross = 1 / inverse
beta_search = np.exp(brentq(lambda q: best(np.exp(q))[0],
                            np.log(0.03), np.log(0.5), xtol=1e-8))
assert abs(beta_search / beta_cross - 1) < 1e-4


def dilute_optimum(beta, s):
    z = lambertw(2 * (s + 1) * beta * np.exp(s - 1)).real
    return s - 1 - z, z * (z + 2) / (s + 1), z / 2


def heat_ratio(eta, beta, s=1):
    return float(reduced(eta, s)[2]) * beta / gamma(s + 1)


# High-quality limit: remaining errors are of order exp(eta)
for s in (1, 2, 3):
    eta_full, zt_full = best(1e5, s)
    eta_w, zt_w, ratio_w = dilute_optimum(1e5, s)
    assert abs(eta_full - eta_w) < 0.01
    assert abs(zt_full / zt_w - 1) < 0.01
    assert abs(heat_ratio(eta_full, 1e5, s) / ratio_w - 1) < 0.02
gaps = [abs(best(b)[0] - dilute_optimum(b, 1)[0]) for b in (1, 100, 1e4)]
assert gaps[0] > gaps[1] > gaps[2]


# Acoustic phonons: scattering rate ~ theta * density of states
def acoustic_beta(mass, theta):
    states = (2 * mass) ** 1.5 * np.sqrt(theta) / (2 * np.pi**2)
    sigma = k_space(mass, theta, -20.0, -0.5, 1 / (theta * states))[1]
    return sigma * np.exp(20.0) * theta


acoustic_ratio = acoustic_beta(2.0, 0.003) / acoustic_beta(0.5, 0.001)
assert abs(acoustic_ratio / (3.0 / 4.0) - 1) < 1e-6


def zt_two_bands(eta, beta, gap, s=1):
    """Add a mirror-image valence band at a distance gap (in kT)."""
    se, ae, ke = reduced(eta, s)
    sh, ah, kh = reduced(-eta - gap, s)
    l0, l1 = se + sh, ae * se - ah * sh
    l2 = ke + ae**2 * se + kh + ah**2 * sh
    return l1**2 / l0 / (l2 - l1**2 / l0 + gamma(s + 1) / beta)


gap = 10.0
upper_half = np.linspace(-gap / 2, 6.0, 441)
two_band = {b: optimum(lambda e: zt_two_bands(e, b, gap), upper_half)
            for b in (100.0, 1e4)}
for b, (eta_two, zt_two) in two_band.items():
    assert -gap / 2 < best(b)[0] + gap or eta_two > -gap / 2
    assert eta_two > best(b)[0] and zt_two < best(b)[1]
    assert eta_two > -gap / 2

# Worked example in eV, angstrom, ps, K
kB = const.k / const.e
kT, mass, mu_c, kappa_L = 0.05, 1.0, 1.0e6, 6.0e-4
bohr = const.value("Bohr radius") * 1e10
hartree = const.value("Hartree energy in eV")
time_au = const.value("atomic unit of time") * 1e12
theta = kT / hartree
temperature = kT / kB
Nc = 2 * (mass * theta / (2 * np.pi)) ** 1.5 / bohr**3
beta_ex = kB * kT * Nc * mu_c / kappa_L
eta_ex, zt_ex = best(beta_ex)
sig, a, kap = [float(q) for q in reduced(eta_ex, 1)]
density = Nc * 2 / np.sqrt(np.pi) * float(fermi(0.5, eta_ex))
sigma_ex = Nc * mu_c * sig
kappa_e_ex = kB * kT * Nc * mu_c * kap
seebeck_ex = -kB * a
zt_edge = float(zt_formula(0.0, beta_ex, 1))

# The same example from k-space integrals in atomic units
mu_au = mu_c * hartree * time_au / bohr**2
lattice_au = kappa_L / kB * time_au * bohr
tau0_au = mu_au * mass * gamma(2.5) / gamma(2.0)
n_au, s_au, seeb_au, ke_au = k_space(mass, theta, eta_ex, -0.5, tau0_au)
zt_au = seeb_au**2 * s_au * theta / (ke_au + lattice_au)
assert abs(zt_au / zt_ex - 1) < 1e-6
assert abs(n_au / bohr**3 / density - 1) < 1e-6
assert abs(seeb_au * kB / seebeck_ex - 1) < 1e-6
assert abs(ke_au / lattice_au / (kappa_e_ex / kappa_L) - 1) < 1e-6
zt_units = seebeck_ex**2 * sigma_ex * temperature / (kappa_e_ex + kappa_L)
assert abs(zt_units / zt_ex - 1) < 1e-6

print("TESTS")
print(f"largest relative error, ZT formula vs k-space: {worst:.1e}")
print(f"largest relative error, slope of kap: {slope_error:.1e}")
print(f"acoustic beta ratio (mass x4, kT x3): {acoustic_ratio:.6f}")
print("LIMITS AND CROSSING, s = 1 (dimensionless)")
print(f"eta at largest power factor: {eta_power:.4f}")
print(f"beta at band-edge crossing, closed form: {beta_cross:.6f}")
print(f"beta at band-edge crossing, search: {beta_search:.6f}")
print(f"ZT at crossing: {float(zt_formula(0.0, beta_cross, 1)):.4f}")
print("OPTIMUM AGAINST QUALITY, s = 1; level in eV at kT = 0.05 eV")
print("beta | eta | E_F (eV) | ZT | kappa_e/kappa_L | eta dilute limit")
ratios = []
for b in betas:
    e, z = best(b)
    ratios.append(heat_ratio(e, b))
    print(f"{b:g} | {e:.4f} | {e * kT:.5f} | {z:.4f} | {ratios[-1]:.4f}"
          f" | {dilute_optimum(b, 1)[0]:.4f}")
assert np.all(np.diff(ratios) > 0)
print("WORKED EXAMPLE")
print(f"kT: {kT:.3f} eV (T = {temperature:.1f} K)")
print(f"mass: {mass:.1f} electron masses")
print(f"mu_c: {mu_c:.2e} angstrom^2/(V ps)")
print(f"kappa_L: {kappa_L:.2e} eV/(ps angstrom K)")
print(f"kappa_L converted: {kappa_L * const.e * 1e22:.3f} W/(m K)")
print(f"Nc: {Nc:.4e} angstrom^-3")
print(f"beta: {beta_ex:.4f}")
print(f"optimal eta: {eta_ex:.4f}")
print(f"optimal Fermi level from band edge: {eta_ex * kT:.5f} eV")
print(f"reduced sig, a, kap: {sig:.4f}, {a:.4f}, {kap:.4f}")
print(f"carrier density: {density:.4e} angstrom^-3")
print(f"carrier density converted: {density * 1e24:.3e} cm^-3")
print(f"Seebeck coefficient: {seebeck_ex * 1e6:.2f} microvolt/K")
print(f"conductivity: {sigma_ex:.4f} e/(V ps angstrom)")
print(f"kappa_e: {kappa_e_ex:.4e} eV/(ps angstrom K)")
print(f"maximum ZT: {zt_ex:.4f}")
print(f"ZT from k-space integrals: {zt_au:.4f}")
print(f"ZT with Fermi level at band edge: {zt_edge:.4f}")
print("MIRROR VALENCE BAND, gap = 10 kT")
for b, (eta_two, zt_two) in two_band.items():
    e, z = best(b)
    print(f"beta {b:g}: one band eta {e:.4f}, ZT {z:.3f};"
          f" two bands eta {eta_two:.4f}, ZT {zt_two:.3f}")
print("checks complete")
```

It prints:

```
TESTS
largest relative error, ZT formula vs k-space: 3.2e-10
largest relative error, slope of kap: 1.6e-07
acoustic beta ratio (mass x4, kT x3): 0.750000
LIMITS AND CROSSING, s = 1 (dimensionless)
eta at largest power factor: 0.6681
beta at band-edge crossing, closed form: 0.122874
beta at band-edge crossing, search: 0.122874
ZT at crossing: 0.4048
OPTIMUM AGAINST QUALITY, s = 1; level in eV at kT = 0.05 eV
beta | eta | E_F (eV) | ZT | kappa_e/kappa_L | eta dilute limit
0.01 | 0.5743 | 0.02871 | 0.0397 | 0.0230 | -0.0385
0.03 | 0.4233 | 0.02117 | 0.1141 | 0.0620 | -0.1077
0.1 | 0.0801 | 0.00401 | 0.3395 | 0.1602 | -0.2972
0.3 | -0.4124 | -0.02062 | 0.8272 | 0.3241 | -0.6356
1 | -1.1009 | -0.05505 | 1.9004 | 0.5948 | -1.2022
3 | -1.8210 | -0.09105 | 3.5660 | 0.9170 | -1.8628
10 | -2.6834 | -0.13417 | 6.3033 | 1.3329 | -2.6968
100 | -4.4889 | -0.22445 | 14.5542 | 2.2371 | -4.4897
WORKED EXAMPLE
kT: 0.050 eV (T = 580.2 K)
mass: 1.0 electron masses
mu_c: 1.00e+06 angstrom^2/(V ps)
kappa_L: 6.00e-04 eV/(ps angstrom K)
kappa_L converted: 0.961 W/(m K)
Nc: 6.7497e-05 angstrom^-3
beta: 0.4847
optimal eta: -0.6714
optimal Fermi level from band edge: -0.03357 eV
reduced sig, a, kap: 0.4128, 2.8873, 0.8680
carrier density: 2.9569e-05 angstrom^-3
carrier density converted: 2.957e+19 cm^-3
Seebeck coefficient: -248.80 microvolt/K
conductivity: 27.8600 e/(V ps angstrom)
kappa_e: 2.5244e-04 eV/(ps angstrom K)
maximum ZT: 1.1739
ZT from k-space integrals: 1.1739
ZT with Fermi level at band edge: 1.0939
MIRROR VALENCE BAND, gap = 10 kT
beta 100: one band eta -4.4889, ZT 14.554; two bands eta -2.0449, ZT 6.171
beta 10000: one band eta -8.4612, ZT 44.256; two bands eta -2.0648, ZT 6.365
checks complete
```
